# Logarithmic field decay in an anodic oxide after current interruption: a numerical check

```python
# Open-circuit field decay of an anodic oxide.
# Result under test: E(t) = E0 - ln(1 + t/tau)/beta, tau = eps/(beta*J0),
# for ionic current J = J0*exp(beta*(E-E0)) and charge balance eps*dE/dt = -J.
# E: field (MV/cm); beta: field coefficient (cm/MV); J: current (A/cm2);
# eps: permittivity expressed as C/cm2 per MV/cm; d: thickness (nm); t: time (s).
import numpy as np
from scipy.constants import epsilon_0, physical_constants
from scipy.integrate import quad, solve_ivp

faraday = physical_constants["Faraday constant"][0]

# Rough typical values for anodic tantalum pentoxide
eps_rel = 27.0
beta = 6.0
E0 = 6.0
J0 = 1.0e-3
d0 = 100.0
density = 8.0                                  # g/cm3
molar_mass = 2 * 180.948 + 5 * 15.999          # g/mol
electrons = 10                                 # per Ta2O5 formula unit
eps = eps_rel * epsilon_0 * 1e-2 * 1e6         # F/m -> F/cm -> per MV/cm
tau = eps / (beta * J0)
growth = molar_mass / (electrons * faraday * density) * 1e7  # nm per C/cm2
volt = 0.1                                     # V per (MV/cm * nm)
times = np.array([1e-3, 1e-1, 1e1, 1e3])
t_end = times[-1]


def integrate(rate, start, at_times, rtol=1e-9):
    sol = solve_ivp(rate, (0.0, at_times[-1]), start, method="Radau",
                    t_eval=at_times, rtol=rtol, atol=1e-11)
    assert sol.success
    return sol.y


def ionic(E):
    return J0 * np.exp(beta * (E - E0))


def log_field(t):
    return E0 - np.log1p(t / tau) / beta


# Logarithmic law against direct integration of the charge balance
E_num = integrate(lambda t, y: [-ionic(y[0]) / eps], [E0], times)[0]
E_log = log_field(times)
assert np.max(np.abs(E_num - E_log)) < 1e-5
J_log = J0 / (1 + times / tau)
assert np.allclose(ionic(E_num), J_log, rtol=1e-4)
slope_num = (E_num[3] - E_num[2]) / np.log10(times[3] / times[2])
slope_decade = -np.log(10) / beta
assert abs(slope_num - slope_decade) < 1e-4


# Time for the current to halve, by quadrature of dt = -eps*dE/J
def half_time(b):
    drop = np.log(2) / b
    return quad(lambda x: eps / (J0 * np.exp(-b * x)), 0, drop)[0]


half_main, half_small_beta = half_time(beta), half_time(beta / 2)
assert abs(half_main / tau - 1) < 1e-9
assert abs(half_small_beta / (2 * tau) - 1) < 1e-9

# Loss of memory: same oxide interrupted at one tenth of the current
E0_low_current = E0 - np.log(10) / beta
E_other = integrate(lambda t, y: [-ionic(y[0]) / eps],
                    [E0_low_current], times)[0]
memory_gap = abs(E_other[-1] - E_num[-1])
assert memory_gap < 1e-5
assert abs(ionic(E_num[-1]) * beta * t_end / eps - 1) < 1e-4

# Ionic charge passed: time integral of current against loss of surface charge
charge = quad(lambda s: J0 * tau * np.exp(s) / (1 + np.exp(s)),
              -30, np.log(t_end / tau), epsabs=1e-14)[0]
assert abs(charge / (eps * (E0 - E_num[-1])) - 1) < 1e-5

# Growth enlarged 10000 times: voltage and thickness are the state variables
big_growth = 1e4 * growth


def growing_film(t, y):
    voltage, thickness = y
    E = voltage / (volt * thickness)
    J = ionic(E)
    growth_rate = big_growth * J
    return [-volt * thickness * J / eps + volt * E * growth_rate, growth_rate]


V_big, d_big = integrate(growing_film, [volt * E0 * d0, d0], times)
d_formula = d0 + big_growth * eps * (E0 - E_log)
assert d_big[-1] > 1.2 * d0
assert np.allclose(d_big, d_formula, rtol=1e-5)
assert np.allclose(V_big, volt * E_log * d_formula, rtol=1e-5)

# Reverse jumps in a weak-field case, where the logarithm must fail
E_weak, J_weak = 0.5, 1e-9
J_a = J_weak / (2 * np.sinh(beta * E_weak))
tau_weak = eps / (beta * J_weak)
t_weak = tau_weak * np.array([0.1, 1.0, 5.0, 20.0])
E_sinh = integrate(lambda t, y: [-2 * J_a * np.sinh(beta * y[0]) / eps],
                   [E_weak], t_weak)[0]
E_tanh = 2 / beta * np.arctanh(np.tanh(beta * E_weak / 2)
                             * np.exp(-2 * beta * J_a * t_weak / eps))
E_weak_log = E_weak - np.log1p(t_weak / tau_weak) / beta
assert np.max(np.abs(E_sinh - E_tanh)) < 1e-5
assert E_weak_log[-1] < 0 < E_sinh[-1]

# Constant electronic leakage: closed solution against integration
leak = 1e-9                                    # A/cm2, rough
t_leak = eps / (beta * leak)
E_leak = integrate(lambda t, y: [-(ionic(y[0]) + leak) / eps],
                   [E0], times)[0]
E_leak_formula = E0 - np.log(J0 / leak * ((1 + leak / J0)
                           * np.exp(times / t_leak) - 1)) / beta
assert np.max(np.abs(E_leak - E_leak_formula)) < 1e-5

# Slow polarisation: flat spectrum of Debye relaxators on a log time scale
loss_tangent = 0.01                            # rough
relax_times = np.logspace(-5, 5, 21)
spacing = np.log(relax_times[1] / relax_times[0])
strength = 2 / np.pi * loss_tangent * spacing
loss_check = np.sum(strength * relax_times / (1 + relax_times**2))
assert abs(loss_check / loss_tangent - 1) < 1e-3
formation_time = d0 / (growth * J0)
# Layer ages are uniform between zero and the formation time
filled = 1 + relax_times / formation_time * np.expm1(
    -formation_time / relax_times)


def with_relaxation(t, y):
    polarisation_rate = (strength * y[0] - y[1:]) / relax_times
    field_rate = -ionic(y[0]) / eps - np.sum(polarisation_rate)
    return np.concatenate(([field_rate], polarisation_rate))


E_relax = integrate(with_relaxation,
                    np.concatenate(([E0], strength * E0 * filled)),
                    times, rtol=1e-7)[0]

# Trial curvature of the exponent and trial smaller transient coefficient
curvature = 0.1                                # relative rise per MV/cm


def curved(t, y):
    x = E0 - y[0]
    return [-J0 * np.exp(-beta * (x + curvature * x**2 / 2)) / eps]


E_curved = integrate(curved, [E0], times)[0]
beta_ratio = 0.8
beta_frozen = beta_ratio * beta
E_frozen = integrate(lambda t, y: [-J0 * np.exp(beta_frozen * (y[0] - E0))
                                   / eps], [E0], times)[0]
C_double_layer = 20e-6                         # F/cm2, rough
double_layer_change = charge / C_double_layer
grown = growth * charge
growth_voltage = volt * E_log[-1] * grown
reverse_ratio = np.exp(-2 * beta * E_log[-1])
zero_time = tau * np.expm1(beta * E0)

print("INPUTS (rough typical values, anodic Ta2O5)")
print(f"relative permittivity = {eps_rel:.0f}")
print(f"field coefficient beta = {beta:.1f} cm/MV")
print(f"initial field = {E0:.1f} MV/cm")
print(f"initial current = {J0*1e3:.1f} mA/cm2")
print(f"thickness = {d0:.0f} nm")
print(f"initial oxide voltage = {volt*E0*d0:.1f} V")
print(f"density = {density:.1f} g/cm3")
print(f"molar mass = {molar_mass:.2f} g/mol")
print("MAIN RESULTS")
print(f"permittivity = {eps*1e6:.4f} uC/cm2 per MV/cm")
print(f"time constant tau = {tau*1e3:.4f} ms")
print(f"half-current time by quadrature = {half_main*1e3:.4f} ms")
print(f"same, beta halved = {half_small_beta*1e3:.4f} ms")
print(f"initial field loss rate = {J0/eps*1e-3:.4f} MV/cm per ms")
print(f"initial voltage loss rate = {volt*d0*J0/eps*1e-3:.3f} V/ms")
print(f"late field slope, formula = {slope_decade:.4f} MV/cm per decade")
print(f"late field slope, integrated = {slope_num:.4f} MV/cm per decade")
print(f"late voltage slope = {volt*d0*slope_decade:.3f} V per decade")
print("t (s) | E law, E integrated (MV/cm) | J (A/cm2) | V (V)")
for t, e_law, e_num, j in zip(times, E_log, E_num, J_log):
    print(f"{t:8.3f} | {e_law:.4f}, {e_num:.4f} | {j:.3e} | "
          f"{volt*d0*e_law:.2f}")
print(f"field loss at 1000 s = {E0-E_log[-1]:.4f} MV/cm")
print(f"ionic charge passed by 1000 s = {charge*1e6:.3f} uC/cm2")
print(f"field gap at 1000 s after J0/10 start = {memory_gap:.1e} MV/cm")
print("WEAK-FIELD TEST (start 0.5 MV/cm, time 20 tau)")
print(f"field with reverse jumps = {E_sinh[-1]:.5f} MV/cm")
print(f"field from logarithm = {E_weak_log[-1]:.5f} MV/cm")
print("NEGLECTED EFFECTS at 1000 s (field changes from log law)")
print(f"leakage assumed = {leak*1e9:.1f} nA/cm2")
print(f"leakage time = {t_leak:.1f} s")
print(f"leakage: field change = {E_leak[-1]-E_log[-1]:+.4f} MV/cm")
print(f"loss tangent assumed = {loss_tangent:.3f}")
print(f"formation time = {formation_time:.1f} s")
print(f"slow polarisation: change = {E_relax[-1]-E_log[-1]:+.4f} MV/cm")
print(f"beta rise assumed = {curvature*100:.0f} % per MV/cm lost")
print(f"beta rise: field change = {E_curved[-1]-E_log[-1]:+.4f} MV/cm")
print(f"frozen-population beta assumed = {beta_frozen:.2f} cm/MV")
print(f"frozen population: change = {E_frozen[-1]-E_log[-1]:+.4f} MV/cm")
print(f"oxide grown after interruption = {grown:.5f} nm")
print(f"voltage due to this growth = {growth_voltage:.5f} V")
print(f"double-layer capacitance assumed = {C_double_layer*1e6:.0f} uF/cm2")
print(f"double-layer voltage change = {double_layer_change:.3f} V")
print(f"reverse/forward jump ratio = {reverse_ratio:.1e}")
print(f"log law would reach zero field at = {zero_time:.2e} s")
print("PASS")
```

Output:

```
INPUTS (rough typical values, anodic Ta2O5)
relative permittivity = 27
field coefficient beta = 6.0 cm/MV
initial field = 6.0 MV/cm
initial current = 1.0 mA/cm2
thickness = 100 nm
initial oxide voltage = 60.0 V
density = 8.0 g/cm3
molar mass = 441.89 g/mol
MAIN RESULTS
permittivity = 2.3906 uC/cm2 per MV/cm
time constant tau = 0.3984 ms
half-current time by quadrature = 0.3984 ms
same, beta halved = 0.7969 ms
initial field loss rate = 0.4183 MV/cm per ms
initial voltage loss rate = 4.183 V/ms
late field slope, formula = -0.3838 MV/cm per decade
late field slope, integrated = -0.3838 MV/cm per decade
late voltage slope = -3.838 V per decade
t (s) | E law, E integrated (MV/cm) | J (A/cm2) | V (V)
   0.001 | 5.7907, 5.7907 | 2.849e-04 | 57.91
   0.100 | 5.0784, 5.0784 | 3.969e-06 | 50.78
  10.000 | 4.3116, 4.3116 | 3.984e-08 | 43.12
1000.000 | 3.5440, 3.5440 | 3.984e-10 | 35.44
field loss at 1000 s = 2.4560 MV/cm
ionic charge passed by 1000 s = 5.871 uC/cm2
field gap at 1000 s after J0/10 start = 6.0e-07 MV/cm
WEAK-FIELD TEST (start 0.5 MV/cm, time 20 tau)
field with reverse jumps = 0.04119 MV/cm
field from logarithm = -0.00742 MV/cm
NEGLECTED EFFECTS at 1000 s (field changes from log law)
leakage assumed = 1.0 nA/cm2
leakage time = 398.4 s
leakage: field change = -0.2508 MV/cm
loss tangent assumed = 0.010
formation time = 174.7 s
slow polarisation: change = +0.0041 MV/cm
beta rise assumed = 10 % per MV/cm lost
beta rise: field change = +0.2186 MV/cm
frozen-population beta assumed = 4.80 cm/MV
frozen population: change = -0.5675 MV/cm
oxide grown after interruption = 0.00336 nm
voltage due to this growth = 0.00119 V
double-layer capacitance assumed = 20 uF/cm2
double-layer voltage change = 0.294 V
reverse/forward jump ratio = 3.4e-19
log law would reach zero field at = 1.72e+12 s
PASS
```
